**Latent-heat temperature drop during silicon regrowth**

The program evaluates ΔT = n e v d/k, where n is the atom density, e the crystallization enthalpy per atom, v the interface speed, d the wafer thickness and k the thermal conductivity. For rough silicon parameters at 870 K, 1 nm/s and 0.5 mm, the output gives 13 µK when all heat leaves through the back. A time-dependent heat equation solved on a grid is asserted to agree with this drop, with the 5.3 ms settling time and with the 6.5 µK drop for two radiating faces. The heat flux is compared with a count of atomic layers, and the mean wafer rise of 5.0 mK with the full fourth-power radiation law. Further assertions cover the warming of a wafer with almost no heat loss, the addition of latent heat to a lamp-driven gradient, and the Arrhenius sensitivity of the growth speed. The output also shows that rough ranges of e and k give 11 to 19 µK, and that one-sided lamp heating produces a much larger drop of 0.28 K.

## Numerical verification

```python
"""
Result under test: the latent heat of solid-phase epitaxial regrowth of
silicon crosses the wafer with a temperature drop
    drop = n * e * v * d / k      (all heat leaves through the back face)
n: atoms per volume, e: crystallization energy per atom, v: interface speed,
d: wafer thickness, k: thermal conductivity of the hot crystal.
Material parameters are rough typical values near 870 K.
The heat equation is solved on a grid as an independent check.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Inputs in SI units
speed = 1e-9
thickness = 0.5e-3
temperature = 870.0
energy_ev = 0.13
conductivity = 40.0
density = 2330.0
molar_mass = 28.085e-3
specific_heat = 900.0
emissivity = 0.7
activation_ev = 2.7
layer = 100e-9                 # initial amorphous thickness
k_amorphous = 1.5
interface_resistance = 1e-8    # m2 K/W, rough
lattice_constant = 0.5431e-9
k_exponent = 1.3               # k falls roughly as T**(-1.3)

# Derived formulas
atom_density = density * const.N_A / molar_mass
latent_volume = atom_density * energy_ev * const.e
flux = latent_volume * speed
drop = flux * thickness / conductivity
heat_capacity = density * specific_heat
diffusivity = conductivity / heat_capacity
settling = 4 * thickness**2 / (np.pi**2 * diffusivity)
h_rad = 4 * emissivity * const.sigma * temperature**3
biot = h_rad * thickness / conductivity
drop_two_faces = drop / (2 + biot)
mean_rise = flux / (2 * h_rad)
wafer_time = heat_capacity * thickness / (2 * h_rad)
regrowth_time = layer / speed
adiabatic_rise = latent_volume * layer / (heat_capacity * thickness)

# Heat flux from counting atomic layers: 2 atoms per a^2, spacing a/4
time_per_layer = (lattice_constant / 4) / speed
flux_layers = (2 * energy_ev * const.e / lattice_constant**2) / time_per_layer
assert abs(flux_layers / flux - 1) < 0.01  # rough density, cold lattice


def grid_rise(time, h_front, h_back, cells=200):
    """Temperature rise at grid nodes after a constant front-face source
    has acted for the given time; faces lose heat with h_front, h_back."""
    dx = thickness / cells
    link = conductivity / dx
    matrix = np.zeros((cells + 1, cells + 1))
    for i in range(cells):
        matrix[i, i] += link
        matrix[i + 1, i + 1] += link
        matrix[i, i + 1] -= link
        matrix[i + 1, i] -= link
    matrix[0, 0] += h_front
    matrix[-1, -1] += h_back
    capacity = np.full(cells + 1, heat_capacity * dx)
    capacity[[0, -1]] /= 2
    root = np.sqrt(capacity)
    rates, modes = np.linalg.eigh(matrix / np.outer(root, root))
    source = np.zeros(cells + 1)
    source[0] = flux
    gain = -np.expm1(-rates * time) / rates
    return modes @ (gain * (modes.T @ (source / root))) / root


def grid_drop(time, h_front, h_back):
    rise = grid_rise(time, h_front, h_back)
    return rise[0] - rise[-1]


# One-sided heat flow: a very large h_back holds the back temperature fixed
fixed = 1e9
drop_grid = grid_drop(regrowth_time, 0.0, fixed)
assert abs(drop_grid / drop - 1) < 1e-4
deficit_1 = drop_grid - grid_drop(0.010, 0.0, fixed)
deficit_2 = drop_grid - grid_drop(0.020, 0.0, fixed)
settling_grid = 0.010 / np.log(deficit_1 / deficit_2)
assert abs(settling_grid / settling - 1) < 0.01

# Fast regrowth: the layer is used up before the steady drop is reached
limit_speed = layer / settling
fast_fraction = grid_drop(settling / 10, 0.0, fixed) / drop
assert fast_fraction < 0.5

# Heat leaving by radiation from both faces
rise_grid = grid_rise(regrowth_time, h_rad, h_rad)
drop_two_grid = rise_grid[0] - rise_grid[-1]
assert abs(drop_two_grid / drop_two_faces - 1) < 1e-3
assert abs(rise_grid.mean() / mean_rise - 1) < 1e-3
early_mean = grid_rise(wafer_time, h_rad, h_rad).mean()
assert abs(early_mean / mean_rise - (1 - np.exp(-1))) < 2e-3

# Full fourth-power radiation balance against the linear coefficient
rise_full = brentq(lambda x: 2 * emissivity * const.sigma
                   * ((temperature + x)**4 - temperature**4) - flux, 0, 1)
assert abs(rise_full / mean_rise - 1) < 1e-4

# Almost no heat loss: the wafer stores the released energy
stored_rise = grid_rise(regrowth_time, 0.01, 0.01).mean()
assert abs(stored_rise / adiabatic_rise - 1) < 5e-3  # small residual loss


def front_temperature(total_flux, steps=50):
    """Integrate dT/ds = flux/k(T) from the back face to the front face."""
    def slope(t):
        return total_flux / (conductivity * (temperature / t)**k_exponent)
    ds = thickness / steps
    t = temperature
    for _ in range(steps):
        a = slope(t)
        b = slope(t + ds * a / 2)
        c = slope(t + ds * b / 2)
        e = slope(t + ds * c)
        t += ds * (a + 2 * b + 2 * c + e) / 6
    return t


# Latent heat added to the large heat flow of one-sided lamp heating
lamp_flux = emissivity * const.sigma * temperature**4
lamp_front = front_temperature(lamp_flux)
lamp_drop = lamp_front - temperature
extra_drop = front_temperature(lamp_flux + flux) - lamp_front
assert abs(extra_drop / drop - 1) < 1e-3

# Effect of small temperature changes on the growth speed
activation_kelvin = activation_ev * const.e / const.k
sensitivity = activation_kelvin / temperature**2


def speed_change(delta):
    return np.expm1(activation_kelvin
                    * (1 / temperature - 1 / (temperature + delta)))


assert abs(speed_change(drop) / (sensitivity * drop) - 1) < 1e-4
assert abs(speed_change(lamp_drop) / (sensitivity * lamp_drop) - 1) < 0.01
assert speed_change(drop) < 1e-6

# Spread of the estimate over rough ranges of the two uncertain inputs
energy_range = (0.12, 0.14)
k_range = (30.0, 45.0)
drops = [atom_density * e * const.e * speed * thickness / k
         for e in energy_range for k in k_range]
assert 10**0.5 * 1e-6 < min(drops) and max(drops) < 10**1.5 * 1e-6

# Small resistances left out, taking the full heat flux as an upper bound
amorphous_drop = flux * layer / k_amorphous
contact_drop = flux * interface_resistance
assert max(amorphous_drop, contact_drop) < 0.02 * drop
events = atom_density * speed * thickness**2 * settling


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Interface speed", speed * 1e9, "nm/s")
show("Wafer thickness", thickness * 1e3, "mm")
show("Temperature", temperature, "K")
show("Crystallization energy (rough)", energy_ev, "eV/atom")
show("Hot-crystal conductivity (rough)", conductivity, "W/(m K)")
show("Density (rough)", density, "kg/m3", 4)
show("Molar mass", molar_mass * 1e3, "g/mol", 5)
show("Specific heat (rough)", specific_heat, "J/(kg K)")
show("Emissivity (rough)", emissivity, "")
show("Activation energy (rough)", activation_ev, "eV")
show("Amorphous layer thickness", layer * 1e9, "nm")
show("Amorphous conductivity (rough)", k_amorphous, "W/(m K)")
show("Interface resistance (rough)", interface_resistance, "m2 K/W")
show("Lattice constant", lattice_constant * 1e9, "nm", 4)
show("Exponent of k falling with T (rough)", k_exponent, "")
show("Atom density", atom_density, "1/m3", 4)
show("Latent heat per volume", latent_volume, "J/m3", 4)
show("Latent heat flux", flux, "W/m2", 4)
show("Flux from layer counting", flux_layers, "W/m2", 4)
show("Time per atomic layer", time_per_layer, "s")
show("DROP, all heat through back", drop * 1e6, "microkelvin")
show("Same drop in kelvin", drop, "K")
show("Same drop from heat-equation grid", drop_grid * 1e6, "microkelvin")
print(f"Ranges tried: e {energy_range} eV/atom, k {k_range} W/(m K)")
show("Lowest drop in ranges", min(drops) * 1e6, "microkelvin")
show("Highest drop in ranges", max(drops) * 1e6, "microkelvin")
show("Thermal diffusivity", diffusivity, "m2/s")
show("Settling time, formula", settling * 1e3, "ms")
show("Settling time, grid", settling_grid * 1e3, "ms")
show("Regrowth time of layer", regrowth_time, "s")
show("Interface travel in settling time", speed * settling * 1e9, "nm")
show("Atoms joining on area d^2 in settling time", events, "")
show("Speed using up layer in settling time", limit_speed * 1e6, "um/s")
show("Fraction of steady drop at 10x that speed", fast_fraction, "")
show("Radiation coefficient per face", h_rad, "W/(m2 K)")
show("Biot number h d/k", biot, "")
show("Drop, both faces radiating", drop_two_faces * 1e6, "microkelvin")
show("Same from grid", drop_two_grid * 1e6, "microkelvin")
show("Mean wafer rise above furnace", mean_rise * 1e3, "mK")
show("Same from full radiation law", rise_full * 1e3, "mK")
show("Mean rise / one-sided drop", mean_rise / drop, "")
show("Wafer relaxation time", wafer_time, "s")
show("Wafer rise if no heat escaped", adiabatic_rise, "K")
show("Lamp heat flux through wafer", lamp_flux, "W/m2")
show("Lamp-driven drop", lamp_drop, "K")
show("Extra drop from latent heat", extra_drop * 1e6, "microkelvin", 5)
show("Drop without lamp flow", drop * 1e6, "microkelvin", 5)
show("Drop in amorphous layer, at most", amorphous_drop * 1e6, "microkelvin")
show("Drop at interface, at most", contact_drop * 1e6, "microkelvin")
show("Speed sensitivity", sensitivity * 100, "percent/K")
show("Speed change from one-sided drop", speed_change(drop), "(fraction)")
show("Speed change from mean rise", speed_change(mean_rise), "(fraction)")
show("Speed change from lamp drop", speed_change(lamp_drop), "(fraction)")
print("every check passed")
```

It prints:

```
Interface speed: 1 nm/s
Wafer thickness: 0.5 mm
Temperature: 870 K
Crystallization energy (rough): 0.13 eV/atom
Hot-crystal conductivity (rough): 40 W/(m K)
Density (rough): 2330 kg/m3
Molar mass: 28.085 g/mol
Specific heat (rough): 900 J/(kg K)
Emissivity (rough): 0.7
Activation energy (rough): 2.7 eV
Amorphous layer thickness: 100 nm
Amorphous conductivity (rough): 1.5 W/(m K)
Interface resistance (rough): 1e-08 m2 K/W
Lattice constant: 0.5431 nm
Exponent of k falling with T (rough): 1.3
Atom density: 4.996e+28 1/m3
Latent heat per volume: 1.041e+09 J/m3
Latent heat flux: 1.041 W/m2
Flux from layer counting: 1.04 W/m2
Time per atomic layer: 0.136 s
DROP, all heat through back: 13 microkelvin
Same drop in kelvin: 1.3e-05 K
Same drop from heat-equation grid: 13 microkelvin
Ranges tried: e (0.12, 0.14) eV/atom, k (30.0, 45.0) W/(m K)
Lowest drop in ranges: 10.7 microkelvin
Highest drop in ranges: 18.7 microkelvin
Thermal diffusivity: 1.91e-05 m2/s
Settling time, formula: 5.31 ms
Settling time, grid: 5.31 ms
Regrowth time of layer: 100 s
Interface travel in settling time: 0.00531 nm
Atoms joining on area d^2 in settling time: 6.63e+10
Speed using up layer in settling time: 18.8 um/s
Fraction of steady drop at 10x that speed: 0.227
Radiation coefficient per face: 105 W/(m2 K)
Biot number h d/k: 0.00131
Drop, both faces radiating: 6.5 microkelvin
Same from grid: 6.5 microkelvin
Mean wafer rise above furnace: 4.98 mK
Same from full radiation law: 4.98 mK
Mean rise / one-sided drop: 383
Wafer relaxation time: 5.01 s
Wafer rise if no heat escaped: 0.0992 K
Lamp heat flux through wafer: 2.27e+04 W/m2
Lamp-driven drop: 0.284 K
Extra drop from latent heat: 13.013 microkelvin
Drop without lamp flow: 13.008 microkelvin
Drop in amorphous layer, at most: 0.0694 microkelvin
Drop at interface, at most: 0.0104 microkelvin
Speed sensitivity: 4.14 percent/K
Speed change from one-sided drop: 5.38e-07 (fraction)
Speed change from mean rise: 0.000206 (fraction)
Speed change from lamp drop: 0.0118 (fraction)
every check passed
```
